# How far can mobile oxygen soften CeO$_{2-x}$? Limits and scaling of open-system elasticity

Load a crystal of CeO$_{2-x}$ mechanically while its surroundings hold temperature and oxygen chemical potential fixed. Oxygen can leave or enter, and the composition change adds strain. This guide derives the resulting elastic constants, then follows each parameter from its small to its large limit. Stop at each **Predict** and answer before reading on.

## 1. Premises and the basic result

Strains are small and tension is positive. The cation lattice is conserved. The composition variable is $x$, the number of missing oxygen atoms per formula unit, and $x_0$ is its value without stress. Free energies are per reference volume. The compliances $S_{ijkl}$ at fixed $x$ and the expansion tensor $\eta_{ij}=\partial e_{ij}/\partial x$ at fixed stress are taken as constants. With $f(x)$ the stress-free free energy, the potential for given stress is

$$\phi=f(x)-\tfrac12 S_{ijkl}\sigma_{ij}\sigma_{kl}-\eta_{ij}\sigma_{ij}(x-x_0).$$

Its derivatives give the strain and the diffusion potential:

$$e_{ij}=-\frac{\partial\phi}{\partial\sigma_{ij}}=S_{ijkl}\sigma_{kl}+\eta_{ij}(x-x_0),\qquad M=\frac{\partial\phi}{\partial x}=f'(x)-\eta_{ij}\sigma_{ij}.$$

Raising $x$ releases oxygen, so equilibrium with the surroundings requires $M\Omega=-\mu_{\rm O}$, where $\Omega$ is the reference volume per formula unit. A fixed oxygen potential therefore fixes $M$.

**Predict:** what does constant $M$ demand of $x$ when a small stress is applied?

To first order $f''\,\delta x=\eta_{kl}\sigma_{kl}$, with $f''$ taken at $x_0$. Inserting $\delta x$ into the strain gives

$$S^*_{ijkl}=S_{ijkl}+\frac{\eta_{ij}\eta_{kl}}{f''}.$$

For a cubic crystal with $\eta_{ij}=\eta\,\delta_{ij}$, the added term acts on the trace of the stress alone:

$$\delta x=\frac{\eta\,\sigma_{kk}}{f''},\qquad \frac1{K^*}=\frac1K+\frac{(3\eta)^2}{f''}.$$

Both cubic shear moduli, $C_{44}$ and $(C_{11}-C_{12})/2$, are unchanged.

## 2. Dimensional analysis

$K^*$, $K$ and $f''$ are pressures; $\eta$ is a pure number. Dimensional analysis alone allows $K^*/K$ to depend on $f''/K$ and $\eta$ separately.

**Predict:** does the derived formula need both?

It needs one combination:

$$\Lambda=\frac{K(3\eta)^2}{f''},\qquad \frac{K^*}{K}=\frac1{1+\Lambda}.$$

For $f''>0$ the two limits, with their leading corrections, are

- $\Lambda\ll1$: $K^*= K(1-\Lambda+\dots)$, a slightly softened crystal.
- $\Lambda\gg1$: $K^*=\dfrac{f''}{(3\eta)^2}\left(1-\dfrac1\Lambda+\dots\right)$, a leading term from which $K$ has dropped out.

The crossover $\Lambda=1$ halves the bulk modulus.

## 3. A model for $f''$

Take an ideal mixture. The $x$ vacancies are spread over 2 anion sites per formula unit. Each vacancy leaves two electrons localized on cation sites, so $2x$ electrons are spread over 1 cation site, and $0<x<1/2$. The energy is linear in $x$ and drops out of $f''$. The mixing entropy contributes to $\Omega f$ the term

$$k_BT\left[x\ln\tfrac x2+(2-x)\ln\left(1-\tfrac x2\right)+2x\ln 2x+(1-2x)\ln(1-2x)\right].$$

Differentiating twice,

$$f''=\frac{k_BT}{\Omega}\,h(x),\qquad h(x)=\frac3x+\frac1{2-x}+\frac4{1-2x}.$$

Hence $\Lambda=A/h(x)$ with $A=K(3\eta)^2\Omega/(k_BT)$.

**Predict:** at fixed $A$, does softening grow steadily with $x$?

No. The function $h$ diverges at both ends of the interval:

- $x\to0$: $h=\dfrac3x\left(1+\dfrac{3x}2+\dots\right)$, so $\Lambda=\dfrac{Ax}{3}\left(1-\dfrac{3x}2+\dots\right)$.
- $u=1-2x\to0$: $h=\dfrac4u\left(1+\dfrac{5u}3+\dots\right)$, so $\Lambda=\dfrac{Au}{4}\left(1-\dfrac{5u}3+\dots\right)$.

The factor 3 in the dilute limit counts one vacancy and two electrons. Each term of $h$ is convex, so $h$ has a single minimum, where

$$-\frac3{x^2}+\frac1{(2-x)^2}+\frac8{(1-2x)^2}=0.$$

The root is $x_m=$ 0.275, with $h(x_m)=$ 20.4. If $A$ exceeds this value, $\Lambda=1$ is crossed twice. Solving $h=A$ by iteration for large $A$ gives

$$x_1=\frac3A\left(1+\frac32\cdot\frac3A+\dots\right),\qquad 1-2x_2=\frac4A\left(1+\frac53\cdot\frac4A+\dots\right).$$

## 4. Numbers for ceria

The compiled lattice constant is 5.411 Å (Stimac 2024, room temperature presumed). With four formula units per cubic cell, $\Omega=a^3/4=$ 39.6 Å$^3$. The compiled stiffnesses are $C_{11}=$ 403 GPa and $C_{12}=$ 105 GPa ("Atomistic and experimental study on thermal conduc…", temperature not stated), giving $K=(C_{11}+2C_{12})/3=$ 204 GPa. The model keeps these values at every $x$ and $T$. The expansion coefficient is an assumed parameter, $\eta=$ 0.08. The results below therefore belong to this model.

At $T=$ 1000 K, $k_BT/\Omega=$ 0.349 GPa, while $K(3\eta)^2=$ 11.8 GPa. Their ratio is $A=$ 33.8.

**Predict:** is there a range of $x$ in which the bulk modulus is more than halved?

Yes, since $A>h(x_m)$. The range runs from $x_1=$ 0.107 to $x_2=$ 0.423. The corrected asymptotic formulas give 0.101 and 0.429. The largest value of $\Lambda$ is 1.66, reached at $x_m$.

| $x$ | $f''$ (GPa) | $\Lambda$ | $K^*$ (GPa) | $\nu^*$ |
|---|---|---|---|---|
| 0.01 | 106 | 0.111 | 184 | 0.181 |
| 0.05 | 22.6 | 0.520 | 134 | 0.0954 |
| 0.2 | 7.75 | 1.52 | 81.1 | −0.0697 |
| 0.45 | 16.5 | 0.714 | 119 | 0.0589 |

The last column is explained next.

## 5. Pulling along a cube axis

Let $E=1/S_{11}$ and $\nu=-S_{12}/S_{11}$ be Young's modulus and Poisson's ratio for tension along a cube axis, both at fixed $x$. Here $\nu=C_{12}/(C_{11}+C_{12})=$ 0.207.

**Predict:** oxygen exchange adds the same strain in all three directions. What happens to the lateral contraction?

Both $S_{11}$ and $S_{12}$ gain $\eta^2/f''$. With $E=3K(1-2\nu)$, this gives $E\eta^2/f''=(1-2\nu)\Lambda/3$ and

$$\frac{E^*}{E}=\frac{1+\nu^*}{1+\nu}=\frac1{1+(1-2\nu)\Lambda/3}.$$

For small $\Lambda$, $\nu^*=\nu-(1+\nu)(1-2\nu)\Lambda/3+\dots$. For large $\Lambda$, $\nu^*\to-1$, with leading correction $3(1+\nu)/[(1-2\nu)\Lambda]$. Two further crossovers follow:

- $\nu^*=0$ at $\Lambda=3\nu/(1-2\nu)=$ 1.06.
- $E^*=E/2$ at $\Lambda=3/(1-2\nu)=$ 5.11.

At 1000 K the model passes the first for $x$ between 0.114 and 0.417: in that range a slowly stretched crystal widens sideways. It does not reach the second at any $x$, because $\Lambda$ stays below it even at $x_m$.

## 6. One parameter at a time

Now fix $x=$ 0.05 and vary the others.

**Predict:** which power of $\eta$ governs $K^*$ on each side of the crossover?

| Varied | Small side | Crossover $\Lambda=1$ | Large side |
|---|---|---|---|
| $\eta$ | $K-K^*\propto\eta^2$ | $\eta=\tfrac13\sqrt{f''/K}=$ 0.111 | $K^*\propto\eta^{-2}$ |
| $K$ | $K^*\to K$ | $K=f''/(3\eta)^2=$ 393 GPa | $K^*\to f''/(3\eta)^2$ |
| $T$ | $K^*\propto T$ | $T_1=$ 520 K | $K-K^*\propto1/T$ |

The temperature row uses

$$T_1=\frac{K(3\eta)^2\Omega}{k_B h(x)},\qquad \Lambda=\frac{T_1}{T}.$$

Thus $K^*=K(1-T_1/T+\dots)$ when hot and $K^*=K\,(T/T_1)(1-T/T_1+\dots)$ when cold, provided that oxygen still equilibrates. The volume $\Omega$ enters through $\Omega/T$, so doubling it acts like halving $T$. The highest crossover temperature over all compositions is 1660 K, at $x_m$; above it, the bulk modulus is nowhere halved.

## 7. Attraction between defects

Add an energy $-w x^2$ per formula unit, with an assumed $w=$ 0.5 eV. Then $f''=(k_BTh-2w)/\Omega$.

**Predict:** does attraction rescale the crossover temperature or shift it?

Define $T_s=2w/(k_Bh)$, where $f''$ vanishes. Then

$$\Lambda=\frac{T_1}{T-T_s},\qquad \frac{K^*}{K}=\frac{T-T_s}{T-T_s+T_1}.$$

The crossover shifts to $T_s+T_1$. At $x=$ 0.05, $T_s=$ 179 K and the crossover lies at 698 K. Just above $T_s$,

$$K^*=K\,\frac{T-T_s}{T_1}\left(1-\frac{T-T_s}{T_1}+\dots\right),$$

so the open-system bulk modulus vanishes linearly.

**Predict:** does the crystal also lose stability at $T_s$ if its strain is clamped?

At fixed strain, the elastic energy $\tfrac12K(e_{kk}-3\eta(x-x_0))^2$ adds $K(3\eta)^2$ to the curvature in $x$. The total, $k_Bh(T-T_s+T_1)/\Omega$, vanishes at $T_s-T_1$. Here $T_1>T_s$, so this uniform clamped state keeps positive curvature at every positive temperature.

## 8. How large may the stress be?

Return to $w=0$. The elastic constants are slopes at zero stress. To find their range, keep the full $f'(x)$. In the dilute limit $f'=(3k_BT/\Omega)\ln x+\text{const}$, and constant $M$ gives

$$x=x_0e^{s},\qquad s=\frac{\eta\,\Omega\,\sigma_{kk}}{3k_BT},\qquad \delta x=x_0\left(s+\frac{s^2}2+\dots\right).$$

The crossover $s=1$ lies at $\sigma_{kk}=3k_BT/(\eta\Omega)=$ 13.1 GPa for 1000 K. For a uniaxial tension of 100 MPa at $x_0=$ 0.05, the linear law gives $\delta x=$ 3.53 × 10⁻⁴, and the full ideal-mixture equation gives 3.54 × 10⁻⁴.

**Predict:** within the model, can ever larger stress produce ever larger chemical strain?

No. Strong compression drives $x\to0$ and strong tension drives $x\to1/2$. The chemical part of each normal strain is confined between $-\eta x_0$ and $\eta(1/2-x_0)$, here $-$0.400% and 3.60%. At both ends $f''\to\infty$, so the differential compliance returns to its fixed-composition value.